**Space-filling radius of fractal clusters in a destabilised slurry**

The program tests the estimate R_c = a (k/φ)^(1/(3−D)), where a is the particle radius, φ the solid volume fraction, D the fractal dimension and k the prefactor in N = k (R/a)^D. For a = 50 nm, φ = 0.01, D = 1.8 and k = 1 it gives 2.32 μm and 1000 particles per cluster. Explicit clusters of up to 1024 spheres, grown by Brownian collisions, give a fitted D = 1.776 and, with D fixed at 1.8, k = 0.548. Their inner solid fraction passes through 1 percent at 1.39 μm. The program asserts that this radius agrees with the simple formula within a factor of two and with the formula using the fitted k within 20 percent. It also asserts that, at 1 percent solids, randomly placed clusters overlap fewer than one neighbour on average for N = 8 and more than two for N = 1024; the output shows 0.22 and 4.90. The growth law 1 + t/τ is compared with a numerical solution of the Smoluchowski equations, which gives a mean size 14 percent larger at t = 20τ. For SnO₂ in water, 1 percent by weight is only about 0.14 percent by volume, which raises the k = 1 radius to about 12 μm, where gravity far outweighs diffusion.

## Check in Python

```python
"""Radius at which fractal clusters in a destabilised slurry fill space.

Result under test: R_c = a * (k/phi)**(1/(3-D)), from N = k*(R/a)**D.
a: primary particle radius, phi: solid volume fraction, D: fractal dimension,
N: particles per cluster, k: prefactor (1 in the simplest estimate),
R: equivalent-sphere radius = Rg*sqrt((D+2)/D), Rg: radius of gyration.
Explicit clusters are grown by Brownian collisions, with lengths in units of a.
Neither their fractal dimension nor their prefactor is imposed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial.distance import cdist

rng = np.random.default_rng(12345)
D = 1.8
a = 50e-9                 # m
phi_volume = 0.01
temperature = 298.0       # K
viscosity = 0.89e-3       # Pa s, rough value for water
rho_solid = 7000.0        # kg/m3, rough value for SnO2
rho_water = 1000.0        # kg/m3
random_packing = 0.64     # rough filling of randomly packed equal spheres
kT = const.k * temperature
particle_volume = 4 * np.pi * a**3 / 3
buoyant_mass = particle_volume * (rho_solid - rho_water)


def filling_radius(phi, dim=D, prefactor=1.0):
    """Derived formula, in units of the particle radius."""
    return (prefactor / phi) ** (1 / (3 - dim))


# ---------- explicit Brownian cluster-cluster aggregation ----------
def random_direction():
    v = rng.normal(size=3)
    return v / np.sqrt(v @ v)


def random_turn(points):
    q, r = np.linalg.qr(rng.normal(size=(3, 3)))
    return points @ (q * np.sign(np.diag(r)))


def extent(points):
    return np.sqrt((points**2).sum(axis=1).max())


def collide(first, second):
    """Diffuse second towards first; each jump spans the free distance."""
    reach = extent(first) + extent(second) + 2.0
    while True:
        turned = random_turn(second)
        shift = reach * random_direction()
        while True:
            distance = np.sqrt(shift @ shift)
            if distance > 20 * reach:
                break                      # escaped: start a new approach
            if distance > 1.5 * reach:
                gap = distance - reach
            else:
                squared = cdist(first, turned + shift, "sqeuclidean")
                gap = np.sqrt(squared.min()) - 2.0
                if gap < 0.02:
                    joined = np.vstack((first, turned + shift))
                    return joined - joined.mean(axis=0)
            shift = shift + gap * random_direction()


def gyration_radius(points):
    # the last term is the extent of each solid sphere
    return np.sqrt((points**2).sum(axis=1).mean() + 0.6)


pool_size = 100
pool = [np.zeros((1, 3)) for _ in range(pool_size)]
sizes, gyration, kept = [1], [[gyration_radius(c) for c in pool]], {}
for generation in range(10):
    new_pool = []
    for _ in range(pool_size):
        i, j = rng.choice(pool_size, size=2, replace=False)
        new_pool.append(collide(pool[i], pool[j]))
    pool = new_pool
    sizes.append(len(pool[0]))
    gyration.append([gyration_radius(c) for c in pool])
    if sizes[-1] in (8, 1024):
        kept[sizes[-1]] = pool
sizes = np.array(sizes, dtype=float)
gyration = np.array(gyration)

# radius convention checked by integrating the fractal mass profile
second_moment = quad(lambda r: r ** (D + 1), 0, 1)[0]
mass = quad(lambda r: r ** (D - 1), 0, 1)[0]
to_sphere = np.sqrt((D + 2) / D)
assert abs(np.sqrt(mass / second_moment) - to_sphere) < 1e-6

sphere_radius = to_sphere * gyration.mean(axis=1)
large = sizes >= 16
D_grown = 1 / np.polyfit(np.log(sizes[large]),
                         np.log(sphere_radius[large]), 1)[0]
# tolerance: finite cluster size and sampling of 100 clusters
assert abs(D_grown - D) < 0.15
k_grown = np.exp(np.mean(np.log(sizes[large] / sphere_radius[large] ** D)))


def measured_crossing(phi, radii):
    """Radius at which the grown clusters' inner solid fraction equals phi."""
    inner = sizes / radii**3
    assert np.all(np.diff(inner) < 0) and inner[-1] < phi
    return np.exp(np.interp(np.log(phi), np.log(inner[::-1]),
                            np.log(radii[::-1])))


x_simple = filling_radius(phi_volume)
x_grown = measured_crossing(phi_volume, sphere_radius)
half = pool_size // 2
x_halves = [measured_crossing(phi_volume, to_sphere * g.mean(axis=1))
            for g in (gyration[:, :half], gyration[:, half:])]
assert 0.5 < x_grown / x_simple < 2.0       # claimed accuracy: factor two
x_prefactor = filling_radius(phi_volume, prefactor=k_grown)
assert abs(x_grown / x_prefactor - 1) < 0.20
slope_grown = np.log(x_grown / measured_crossing(0.05, sphere_radius)) / np.log(5)
assert abs(slope_grown - 1 / (3 - D)) < 0.15


# crowding: mean number of overlapping neighbours at random placement
def mean_overlaps(clusters, phi, trials=400):
    total = 0.0
    for _ in range(trials):
        i, j = rng.choice(len(clusters), size=2, replace=False)
        first, second = clusters[i], random_turn(clusters[j])
        reach = extent(first) + extent(second) + 2.0
        shift = reach * rng.random() ** (1 / 3) * random_direction()
        if cdist(first, second + shift, "sqeuclidean").min() < 4.0:
            total += reach**3
    return phi * total / trials / len(clusters[0])


overlaps_small = mean_overlaps(kept[8], phi_volume)
overlaps_large = mean_overlaps(kept[1024], phi_volume)
assert overlaps_small < 1 and overlaps_large > 2

# ---------- growth law against the Smoluchowski equations ----------
# time in units of tau, concentrations in units of the initial number density
index = np.arange(1, 501, dtype=float)
radius_i = index ** (1 / D)


def rate(c):
    up, down = c * radius_i, c / radius_i
    gain = np.zeros_like(c)
    pairs = 2 * np.convolve(c, c) + 2 * np.convolve(up, down)
    gain[1:] = pairs[: len(c) - 1] / 4
    loss = c * (2 * c.sum() + radius_i * down.sum() + up.sum() / radius_i) / 2
    return gain - loss


c = np.zeros(len(index))
c[0] = 1.0
end_time, step = 20.0, 0.02
for _ in range(int(round(end_time / step))):
    k1 = rate(c)
    k2 = rate(c + step * k1 / 2)
    k3 = rate(c + step * k2 / 2)
    k4 = rate(c + step * k3)
    c = c + step * (k1 + 2 * k2 + 2 * k3 + k4) / 6
assert abs((index * c).sum() - 1) < 0.01    # solids are conserved
mean_size = 1 / c.sum()
growth_ratio = mean_size / (1 + end_time)
assert 0.9 < growth_ratio < 1.5             # equal-size rate is an estimate
spread = (c * index ** (3 / D)).sum() / (c.sum() * mean_size ** (3 / D))
assert spread > 1
spread_factor = spread ** (-1 / (3 - D))


# ---------- the example in engineering units ----------
def example(phi):
    n0 = phi / particle_volume
    R = a * filling_radius(phi)
    # independent root: cluster number density times sphere volume is one
    root = brentq(lambda r: n0 / (r / a) ** D * 4 * np.pi * r**3 / 3 - 1,
                  a, 1e5 * a)
    assert abs(root / R - 1) < 1e-6
    N = phi ** (-D / (3 - D))
    assert abs((root / a) ** D / N - 1) < 1e-6
    tau = 3 * viscosity / (4 * kT * n0)
    time = (N - 1) * tau
    weight = N * buoyant_mass * const.g
    speed = weight / (6 * np.pi * viscosity * R)

    def speed_at(t):
        size = N * t / time
        return (size * buoyant_mass * const.g
                / (6 * np.pi * viscosity * a * size ** (1 / D)))

    settled = quad(speed_at, 0, time)[0]
    assert abs(settled / (speed * time / (2 - 1 / D)) - 1) < 1e-4
    return dict(R=R, N=N, n0=n0, tau=tau, time=time, speed=speed,
                settled=settled, peclet=weight * R / kT,
                shear=kT / (6 * np.pi * viscosity * R**3))


weight_fraction = 0.01
solid_part = weight_fraction / rho_solid
phi_weight = solid_part / (solid_part + (1 - weight_fraction) / rho_water)
by_volume, by_weight = example(phi_volume), example(phi_weight)

gravity_radius = a * (kT / (buoyant_mass * const.g * a)) ** (1 / (D + 1))
gravity_root = brentq(lambda r: (r / a) ** D * buoyant_mass * const.g * r / kT - 1,
                      a, 1e4 * a)
assert abs(gravity_root / gravity_radius - 1) < 1e-6

sensitivity = -np.log(phi_volume) / (3 - D) ** 2
numeric = (np.log(filling_radius(phi_volume, D + 1e-4))
           - np.log(filling_radius(phi_volume, D - 1e-4))) / 2e-4
assert abs(numeric / sensitivity - 1) < 1e-5

um = 1e6
print(f"particle radius: {a*1e9:.0f} nm; fractal dimension: {D}")
print(f"temperature: {temperature:.0f} K; viscosity: {viscosity*1e3:.2f} mPa s")
print(f"rough densities, solid and water: {rho_solid/1e3:.1f}, "
      f"{rho_water/1e3:.1f} g/cm3")
print(f"exponent 1/(3-D): {1/(3-D):.4f}; R_c/a at 1 vol%: {x_simple:.2f}")
print(f"volume fraction at 1 wt%: {phi_weight:.5f}")
for label, e in (("1 vol%", by_volume), ("1 wt%", by_weight)):
    print(f"--- {label}, k = 1")
    print(f"filling radius: {e['R']*um:.2f} um")
    print(f"particles per cluster: {e['N']:.0f}")
    print(f"initial number density: {e['n0']:.3e} 1/m3")
    print(f"doubling time tau: {e['tau']*1e3:.2f} ms")
    print(f"growth time to filling at the dilute rate: {e['time']:.1f} s")
    print(f"settling speed at filling: {e['speed']*um:.2f} um/s")
    print(f"distance settled during growth: {e['settled']*um:.1f} um")
    print(f"gravity/diffusion ratio N m g R/kT: {e['peclet']:.1f}")
    print(f"shear rate equal to inverse diffusion time: {e['shear']:.2e} 1/s")
print("--- limits and sensitivity, k fixed at one")
print(f"radius where gravity matches diffusion: {gravity_radius*um:.2f} um")
print(f"d ln R_c/dD at 1 vol%: {sensitivity:.2f}")
for dim in (1.7, 1.9, 2.1):
    print(f"filling radius at 1 vol% for D={dim}: "
          f"{a*filling_radius(phi_volume, dim)*um:.2f} um")
print("--- explicit grown clusters, 1 vol%")
print(f"clusters per size: {pool_size}; largest size: {sizes[-1]:.0f} particles")
print(f"fractal dimension found: {D_grown:.3f}")
print(f"prefactor k found with D=1.8: {k_grown:.3f}")
print(f"radius where inner solids are 1 vol%: {x_grown*a*um:.2f} um")
print(f"same from two half pools: {x_halves[0]*a*um:.2f}, "
      f"{x_halves[1]*a*um:.2f} um")
print(f"formula with the found k: {x_prefactor*a*um:.2f} um")
packed = filling_radius(phi_volume, prefactor=k_grown * random_packing)
print(f"formula with found k and packing {random_packing}: {packed*a*um:.2f} um")
print(f"exponent found between 5 and 1 vol%: {slope_grown:.3f}")
print(f"mean overlaps at random placement, N=8: {overlaps_small:.2f}")
print(f"mean overlaps at random placement, N=1024: {overlaps_large:.2f}")
print("--- Smoluchowski equations with size-dependent kernel")
print(f"mean size at t = {end_time:.0f} tau: {mean_size:.2f} particles")
print(f"ratio to 1 + t/tau: {growth_ratio:.3f}")
print(f"extra covered volume from size spread: factor {spread:.3f}")
print(f"resulting factor on mean-size filling radius: {spread_factor:.3f}")
print("finished without a failed check")
```

Output:

```
particle radius: 50 nm; fractal dimension: 1.8
temperature: 298 K; viscosity: 0.89 mPa s
rough densities, solid and water: 7.0, 1.0 g/cm3
exponent 1/(3-D): 0.8333; R_c/a at 1 vol%: 46.42
volume fraction at 1 wt%: 0.00144
--- 1 vol%, k = 1
filling radius: 2.32 um
particles per cluster: 1000
initial number density: 1.910e+19 1/m3
doubling time tau: 8.49 ms
growth time to filling at the dilute rate: 8.5 s
settling speed at filling: 0.79 um/s
distance settled during growth: 4.6 um
gravity/diffusion ratio N m g R/kT: 17.4
shear rate equal to inverse diffusion time: 1.96e-02 1/s
--- 1 wt%, k = 1
filling radius: 11.66 um
particles per cluster: 18283
initial number density: 2.752e+18 1/m3
doubling time tau: 58.95 ms
growth time to filling at the dilute rate: 1077.8 s
settling speed at filling: 2.88 um/s
distance settled during growth: 2148.2 um
gravity/diffusion ratio N m g R/kT: 1596.5
shear rate equal to inverse diffusion time: 1.55e-04 1/s
--- limits and sensitivity, k fixed at one
radius where gravity matches diffusion: 0.84 um
d ln R_c/dD at 1 vol%: 3.20
filling radius at 1 vol% for D=1.7: 1.73 um
filling radius at 1 vol% for D=1.9: 3.29 um
filling radius at 1 vol% for D=2.1: 8.34 um
--- explicit grown clusters, 1 vol%
clusters per size: 100; largest size: 1024 particles
fractal dimension found: 1.776
prefactor k found with D=1.8: 0.548
radius where inner solids are 1 vol%: 1.39 um
same from two half pools: 1.39, 1.39 um
formula with the found k: 1.41 um
formula with found k and packing 0.64: 0.97 um
exponent found between 5 and 1 vol%: 0.804
mean overlaps at random placement, N=8: 0.22
mean overlaps at random placement, N=1024: 4.90
--- Smoluchowski equations with size-dependent kernel
mean size at t = 20 tau: 23.99 particles
ratio to 1 + t/tau: 1.142
extra covered volume from size spread: factor 1.442
resulting factor on mean-size filling radius: 0.737
finished without a failed check
```
